# Escape of a Geminate Pair from Its Own Coulomb Well: a program that tests the result

```python
"""Geminate escape by diffusion in an attractive Coulomb potential.

Result under test: a pair starting at separation r0, with an absorbing
contact at R, escapes to infinity with probability
    P = (exp(-rc/r0) - exp(-rc/R)) / (1 - exp(-rc/R)),
which tends to exp(-rc/r0) when R -> 0.
rc : separation where the Coulomb energy equals kT
k  : contact reaction speed divided by the diffusion constant (1/nm)
L  : radius of an outer collecting sphere
f  : force of an applied field divided by kT (1/nm)
Lengths are in nm unless a name says otherwise.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.sparse import coo_matrix, diags, identity, kron
from scipy.sparse.linalg import spsolve
from scipy.stats import poisson


def coulomb_radius(eps, temp):
    """Separation in nm at which the attraction equals kT."""
    return 1e9 * const.e**2 / (4 * np.pi * const.epsilon_0 * eps
                               * const.k * temp)


def escape_formula(rc, r0, R, L=np.inf):
    inner = np.exp(-rc / R)
    return (np.exp(-rc / r0) - inner) / (np.exp(-rc / L) - inner)


def reactive_formula(rc, r0, R, k):
    well = np.exp(-rc / R)
    c = k / (k * (1 - well) + rc / R**2 * well)
    return 1 - c * (1 - np.exp(-rc / r0))


def forward_escape(rc, r0, R, L, h=0.002, k=None):
    """Outgoing flux from a unit source at r0: steady forward equation.

    Finite volumes on a logarithmic grid. The radii actually used are
    returned because R and L are rounded to grid points.
    """
    n_in = int(round(np.log(r0 / R) / h))
    n_out = int(round(np.log(L / r0) / h))
    r = r0 * np.exp(h * np.arange(-n_in, n_out + 1))
    mid = np.sqrt(r[1:] * r[:-1])
    a = mid / h - rc / 2
    b = mid / h + rc / 2
    n = len(r)
    band = np.zeros((3, n))
    band[1] = 1.0
    band[1, 1:-1] = a[1:] + b[:-1]
    band[0, 2:] = -b[1:]
    band[2, :n - 2] = -a[:-1]
    if k is not None:
        band[1, 0] = a[0] + r[0]**2 * k
        band[0, 1] = -b[0]
    source = np.zeros(n)
    source[n_in] = 1.0
    density = solve_banded((1, 1), band, source)
    return a[-1] * density[-2], r[0], r[-1]


def field_escape(rc, r0, f, R=1.0, h=0.01, lmax=24):
    """Escape averaged over start directions, in a uniform field.

    Backward diffusion equation, Legendre modes in angle and finite
    differences in log(r). The outer sphere at 30/f is far enough that
    return from its downstream side is negligible.
    """
    n_in = int(round(np.log(r0 / R) / h))
    n_out = int(round(np.log(30 / f / r0) / h))
    r = r0 * np.exp(h * np.arange(-n_in + 1, n_out))
    n, m = len(r), lmax + 1
    d1 = diags([-np.ones(n - 1), np.ones(n - 1)], [-1, 1]) / (2 * h)
    d2 = diags([np.ones(n - 1), -2 * np.ones(n), np.ones(n - 1)],
               [-1, 0, 1]) / h**2
    cosine = np.zeros((m, m))
    slope = np.zeros((m, m))
    for l in range(m):
        if l + 1 < m:
            cosine[l + 1, l] = (l + 1) / (2 * l + 1)
            slope[l + 1, l] = -l * (l + 1) / (2 * l + 1)
        if l > 0:
            cosine[l - 1, l] = l / (2 * l + 1)
            slope[l - 1, l] = l * (l + 1) / (2 * l + 1)
    ell = np.arange(m)
    radial = d2 + diags(1 - rc / r) @ d1
    matrix = (kron(radial, identity(m))
              - kron(identity(n), diags((ell * (ell + 1)).astype(float)))
              + kron(diags(f * r) @ d1, coo_matrix(cosine))
              + kron(diags(f * r), coo_matrix(slope)))
    rhs = np.zeros((n, m))
    rhs[-1, 0] -= 1 / h**2 + (1 - rc / r[-1]) / (2 * h)
    rhs[-1] -= f * r[-1] / (2 * h) * cosine[:, 0]
    p = spsolve(matrix.tocsc(), rhs.ravel()).reshape(n, m)
    return p[n_in - 1, 0]


def field_series(rc, r0, f):
    """Published isotropic-start series; used only to check the solver."""
    n = np.arange(150)
    excess = np.maximum(n[:, None] - n[None, :], 0)
    weight = np.outer(poisson.pmf(n, f * r0), poisson.pmf(n, rc / r0))
    return np.sum(weight * excess) / (f * r0)


def lattice_escape(rc, r0, hop, n):
    """Cubic-lattice walk with detailed-balance rates, capture at origin.

    One octant is kept by reflection. Outer faces carry the continuum
    value exp(-rc/r). Average over all lattice sites at distance r0.
    """
    grid = np.indices((n + 1, n + 1, n + 1)).reshape(3, -1)
    dist2 = np.sum(grid**2, axis=0)
    radius = hop * np.sqrt(np.maximum(dist2, 1))
    u = -rc / radius
    free = (grid.max(axis=0) < n) & (dist2 > 0)
    known = np.where(dist2 > 0, np.exp(u), 0.0)
    number = np.full(free.size, -1)
    number[free] = np.arange(free.sum())
    sites = np.flatnonzero(free)
    neighbours, weights = [], []
    for axis in range(3):
        for step in (-1, 1):
            q = grid[:, sites].copy()
            q[axis] = np.abs(q[axis] + step)
            j = (q[0] * (n + 1) + q[1]) * (n + 1) + q[2]
            neighbours.append(j)
            weights.append(np.exp((u[sites] - u[j]) / 2))
    weights = np.array(weights)
    weights /= weights.sum(axis=0)
    size = len(sites)
    rhs = np.zeros(size)
    rows, cols, vals = [np.arange(size)], [np.arange(size)], [np.ones(size)]
    for j, w in zip(neighbours, weights):
        inside = free[j]
        rows.append(np.flatnonzero(inside))
        cols.append(number[j[inside]])
        vals.append(-w[inside])
        rhs[~inside] += w[~inside] * known[j[~inside]]
    matrix = coo_matrix((np.concatenate(vals),
                         (np.concatenate(rows), np.concatenate(cols))),
                        shape=(size, size)).tocsc()
    p = spsolve(matrix, rhs, permc_spec="MMD_AT_PLUS_A")
    shell = dist2[sites] == int(round(r0 / hop))**2
    # An octant site stands for 2**(number of nonzero coordinates) sites.
    copies = 2.0**np.sum(grid[:, sites][:, shell] > 0, axis=0)
    return np.sum(copies * p[shell]) / copies.sum()


# Illustrative parameters for a dense SiCOH film. The mobility is at the
# upper end for localized carriers: 1 nm hops would need about 1.6e13 per s.
eps, temp, r0, R = 2.8, 300.0, 5.0, 0.5
eps_electronic, mobility, film = 2.0, 1.0, 100.0
field_mv_cm, tunnel_radius, hop = 0.1, 2.0, 1.0
kT = const.k * temp / const.e
rc = coulomb_radius(eps, temp)
P0 = np.exp(-rc / r0)
P_contact = escape_formula(rc, r0, R)

# Atomic-unit expression against the SI expression.
hartree = const.physical_constants["Hartree energy"][0]
bohr = const.physical_constants["Bohr radius"][0]
rc_atomic = hartree / (eps * const.k * temp)
assert abs(rc_atomic * bohr * 1e9 / rc - 1) < 1e-7

# Backward equation and neutral limit.
x, s, a, b = sp.symbols("x s a b", positive=True)
trial = sp.exp(-s / x)
backward = sp.diff(trial, x, 2) + (2 / x - s / x**2) * sp.diff(trial, x)
assert sp.simplify(backward) == 0
general = (sp.exp(-s / x) - sp.exp(-s / a)) / (1 - sp.exp(-s / a))
assert sp.simplify(sp.limit(general, s, 0) - (1 - a / x)) == 0

# Forward flux: deep well, then a contact large enough to matter.
flux_deep, R_used, _ = forward_escape(rc, r0, 1.0, 2000 * rc)
assert abs(flux_deep / P0 - 1) < 2e-3
flux_big, R_big, _ = forward_escape(rc, 14.0, 8.0, 2000 * rc)
form_big = escape_formula(rc, 14.0, R_big)
assert abs(flux_big / form_big - 1) < 2e-3
assert abs(flux_big / np.exp(-rc / 14.0) - 1) > 0.05
# Partly reactive contact.
k_test = 0.05
flux_k, R_k, _ = forward_escape(rc, 14.0, 8.0, 2000 * rc, k=k_test)
form_k = reactive_formula(rc, 14.0, R_k, k_test)
assert abs(flux_k / form_k - 1) < 2e-3
# Finite collecting sphere.
flux_L, R_L, L_used = forward_escape(rc, r0, 1.0, film)
assert abs(flux_L / escape_formula(rc, r0, R_L, L_used) - 1) < 2e-3
P_film = escape_formula(rc, r0, R, film)

# Applied field: first-order slope, then the example's field.
f_small = 0.1 / rc
gain_small = field_escape(rc, r0, f_small) / P0 - 1
assert abs(gain_small / (f_small * rc / 2) - 1) < 0.03
f = field_mv_cm * 0.1 / kT          # 1 MV/cm = 0.1 V/nm
P_field = field_escape(rc, r0, f)
assert abs(P_field / field_series(rc, r0, f) - 1) < 0.01
field10_v_nm = 0.1 * 2 * kT / rc
field10_kv_cm = field10_v_nm * 1e4
sheet_c_cm2 = const.epsilon_0 * eps * field10_v_nm * 1e9 * 1e-4
dose10 = sheet_c_cm2 / (const.e * P0)

# Spread of starting separations with the same mean distance.
width = r0 * np.sqrt(np.pi) / 2


def radial_weight(r):
    return 4 * r**2 * np.exp(-(r / width)**2) / (np.sqrt(np.pi) * width**3)


norm = quad(radial_weight, 0, 12 * width)[0]
mean = quad(lambda r: r * radial_weight(r), 0, 12 * width)[0]
assert abs(norm - 1) < 1e-7 and abs(mean / r0 - 1) < 1e-7
P_spread = quad(lambda r: radial_weight(r) * np.exp(-rc / r),
                1e-6, 12 * width)[0]

# Discrete hops: halving the hop must approach the continuum.
P_hop = lattice_escape(rc, r0, hop, 20)
coarse = lattice_escape(rc, r0, 1.0, 12)
fine = lattice_escape(rc, r0, 0.5, 24)
assert abs(fine / P0 - 1) < abs(coarse / P0 - 1)

# Other neglected effects.
rc_fast = coulomb_radius(eps_electronic, temp)
P_fast = np.exp(-rc_fast / r0)
P_tunnel = escape_formula(rc, r0, tunnel_radius)
diffusion = mobility * kT           # cm2/s
speed = 100 * np.sqrt(8 * const.k * temp / (np.pi * const.m_e))
free_path = 3 * diffusion / speed * 1e7
wavelength = 1e9 * const.h / np.sqrt(2 * np.pi * const.m_e
                                   * const.k * temp)
k_scale = rc / R**2 * np.exp(-rc / R)

print(f"relative permittivity, static: {eps:.1f}")
print(f"temperature: {temp:.0f} K")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"initial separation r0: {r0:.1f} nm")
print(f"contact radius R: {R:.1f} nm")
print(f"Coulomb radius rc: {rc:.3f} nm = {10 * rc:.2f} angstrom")
print(f"ratio rc/r0: {rc / r0:.4f}")
print(f"escape probability, R -> 0: {P0:.5f}")
print(f"escape probability, R = {R:.1f} nm: {P_contact:.5f}")
print(f"contact term exp(-rc/R): {np.exp(-rc / R):.2e}")
print(f"forward-flux check, R = {R_used:.3f} nm: {flux_deep:.5f}")
print(f"large-contact test, r0 = 14 nm, R = {R_big:.3f} nm:")
print(f"  flux {flux_big:.5f}, finite-R formula {form_big:.5f}")
print(f"  point-contact formula {np.exp(-rc / 14.0):.5f}")
print(f"same pair, reactive contact k = {k_test:.2f} 1/nm:")
print(f"  flux {flux_k:.5f}, formula {form_k:.5f}")
print(f"reactivity scale (rc/R^2)exp(-rc/R): {k_scale:.2e} 1/nm")
print(f"first-order field test, f*rc = {f_small * rc:.2f}:")
print(f"  computed gain {gain_small:.5f}, formula {f_small * rc / 2:.5f}")
print(f"charging field: {field_mv_cm:.2f} MV/cm, f*rc = {f * rc:.3f}")
print(f"  escape probability in this field: {P_field:.5f}")
print(f"  ratio to zero-field value: {P_field / P0:.3f}")
print(f"  first-order ratio: {1 + f * rc / 2:.3f}")
print(f"field for 10% first-order gain: {field10_kv_cm:.3f} kV/cm")
print(f"  sheet charge giving it: {sheet_c_cm2 * 1e6:.2e} uC/cm2")
print(f"  photon dose, one pair each, escape-only charging: {dose10:.2e} photons/cm2")
print(f"electronic permittivity: {eps_electronic:.1f}")
print(f"  rc {rc_fast:.3f} nm, escape {P_fast:.5f}")
print(f"spread of starts, same mean r0: escape {P_spread:.5f}")
print(f"  ratio to single-r0 value: {P_spread / P0:.3f}")
for hot in (400.0, 673.0):
    rc_hot = coulomb_radius(eps, hot)
    print(f"at {hot:.0f} K: rc {rc_hot:.3f} nm, "
          f"escape {np.exp(-rc_hot / r0):.5f}")
print(f"capture radius {tunnel_radius:.1f} nm: escape {P_tunnel:.5f}")
print(f"  relative change: {100 * (P_tunnel / P0 - 1):.3f} %")
print(f"collecting sphere {film:.0f} nm: probability {P_film:.5f}")
print(f"  relative change: {100 * (P_film / P0 - 1):.2f} %")
print(f"hop length {hop:.1f} nm: lattice escape {P_hop:.5f}")
print(f"  relative change: {100 * (P_hop / P0 - 1):.2f} %")
print("lattice with outer faces at 12 nm:")
print(f"  1.0 nm hops {coarse:.5f}, 0.5 nm hops {fine:.5f}")
print(f"mobility: {mobility:.1f} cm2/Vs")
print(f"diffusion constant: {diffusion:.5f} cm2/s")
print(f"free-electron mean free path: {free_path:.4f} nm")
print(f"free-electron thermal wavelength: {wavelength:.3f} nm")
print("every check passed")
```

It prints:

```
relative permittivity, static: 2.8
temperature: 300 K
thermal energy kT: 0.02585 eV
initial separation r0: 5.0 nm
contact radius R: 0.5 nm
Coulomb radius rc: 19.893 nm = 198.93 angstrom
ratio rc/r0: 3.9786
escape probability, R -> 0: 0.01871
escape probability, R = 0.5 nm: 0.01871
contact term exp(-rc/R): 5.26e-18
forward-flux check, R = 0.999 nm: 0.01872
large-contact test, r0 = 14 nm, R = 7.997 nm:
  flux 0.17283, finite-R formula 0.17274
  point-contact formula 0.24149
same pair, reactive contact k = 0.05 1/nm:
  flux 0.47120, formula 0.47103
reactivity scale (rc/R^2)exp(-rc/R): 4.19e-16 1/nm
first-order field test, f*rc = 0.10:
  computed gain 0.05021, formula 0.05000
charging field: 0.10 MV/cm, f*rc = 7.695
  escape probability in this field: 0.12727
  ratio to zero-field value: 6.802
  first-order ratio: 4.847
field for 10% first-order gain: 2.599 kV/cm
  sheet charge giving it: 6.44e-04 uC/cm2
  photon dose, one pair each, escape-only charging: 2.15e+11 photons/cm2
electronic permittivity: 2.0
  rc 27.850 nm, escape 0.00381
spread of starts, same mean r0: escape 0.02941
  ratio to single-r0 value: 1.571
at 400 K: rc 14.920 nm, escape 0.05059
at 673 K: rc 8.868 nm, escape 0.16973
capture radius 2.0 nm: escape 0.01866
  relative change: -0.251 %
collecting sphere 100 nm: probability 0.02283
  relative change: 22.01 %
hop length 1.0 nm: lattice escape 0.01781
  relative change: -4.84 %
lattice with outer faces at 12 nm:
  1.0 nm hops 0.01786, 0.5 nm hops 0.01849
mobility: 1.0 cm2/Vs
diffusion constant: 0.02585 cm2/s
free-electron mean free path: 0.0721 nm
free-electron thermal wavelength: 4.303 nm
every check passed
```
